# Strain relief by leaning edge dislocations in compressive AlGaN layers

Suppose that an AlGaN layer on AlN is found, from an average over its thickness, to have lost 16% of its compressive misfit strain. If the relief is taken to be uniform, the next layer will be designed for a surface that is also 16% relaxed. If it comes instead from threading dislocations that lean with constant density and angle from the interface upward, the surface is about 32% relaxed, and the design strain of the next layer is wrong from the start. The factor of two follows from the geometry of the threads, and the same geometry shows when it fails.

Let a film of thickness $h$ grow along the $c$ axis, taken as $z$, with $z=0$ at its lower interface. Its relaxed in-plane lattice constant is $a_f$, and that of the base is $a_s<a_f$. Elastic strain is measured from the relaxed film and is positive in tension. If the film continues the lattice planes of the base one for one, without misfit dislocations at the interface, its in-plane strain there is

$$e(0)=\frac{a_s-a_f}{a_f}=-\varepsilon_m,\qquad \varepsilon_m=\frac{a_f-a_s}{a_f}>0 .$$

Threading dislocations enter from the base with density $\rho$ per unit horizontal area. They are of pure edge type: the Burgers vector $\mathbf b$ lies in the basal plane, along one of the six $\langle 11\bar20\rangle$ directions, and has length $b=a_f$. From the interface upward each line leans away from the $c$ axis by a constant angle $\alpha$, in the horizontal direction perpendicular to its own $\mathbf b$. With $\mathbf b$ along $x$, the line direction is $\mathbf t=(0,\pm\sin\alpha,\cos\alpha)$, so that $\mathbf b\cdot\mathbf t=0$ and the leaning line is still of pure edge type.

An edge dislocation is the border of an extra half-plane of atoms. For a vertical thread with $\mathbf b$ along $x$, this half-plane is a vertical sheet of thickness $b$ and normal $x$, which extends from the line to one side, say toward $-y$. If the thread leans toward $-y$ as the film grows, the border moves into the sheet. At height $z$ it has moved by

$$\ell(z)=z\tan\alpha ,$$

and the sheet is shorter by this length than at the interface. Material is missing from the upper levels, which gives a compressed film room to expand. A thread that leans the other way lengthens its sheet and adds to the compression. The energy therefore favours leaning toward the extra half-plane: if an area $dA$ of a sheet of thickness $b$ is left out where the stress is $\sigma<0$, the elastic energy falls by $|\sigma|b\,dA$ to first order. This fixes the favourable sense of the lean. It does not fix the angle, which depends on how atoms attach at the growing surface and is taken here as given.

The relief follows from counting sheets. Take a horizontal row of atoms of length $W$ along the in-plane unit vector $\mathbf m$, and compare it with the row directly below it at the interface. Consider first the threads whose Burgers vectors lie along one axis $\hat{\mathbf b}_j$, with density $\rho_j$. The upper row misses a sheet that the lower row crosses if it passes through the lost strip. Seen from above, the strip is a segment of length $\ell$ perpendicular to $\hat{\mathbf b}_j$. Its extent across the row is $\ell\,|\hat{\mathbf b}_j\cdot\mathbf m|$, because a vector perpendicular to $\hat{\mathbf b}_j$ makes the same angle with the normal of the row as $\hat{\mathbf b}_j$ makes with the row itself. For threads at random positions the mean number of sheets lost is therefore

$$n_j=\rho_j\,W\,z\tan\alpha\,|\hat{\mathbf b}_j\cdot\mathbf m| .$$

Each lost sheet takes from the row a relaxed length equal to the component of $\mathbf b$ along it, $b\,|\hat{\mathbf b}_j\cdot\mathbf m|$. If $N(z)$ is the length that the atoms of the row would have when relaxed, then

$$N(0)-N(z)=b\,W\,z\tan\alpha\sum_j\rho_j(\hat{\mathbf b}_j\cdot\mathbf m)^2 .$$

The actual length is $W$ at both levels. The columns of atoms that bound the two rows may shift sideways with height, but in a laterally uniform film both shift by the same mean amount. This requires that the wafer does not bend noticeably, and that $\mathbf b$ and $-\mathbf b$ are equally common, since otherwise the lattice would twist steadily from place to place. For small strain $N=W/(1+e)\simeq W(1-e)$, so the laterally averaged strain along $\mathbf m$ changes by

$$e_{mm}(z)-e_{mm}(0)=\frac{N(0)-N(z)}{W}=b\,z\tan\alpha\sum_j\rho_j(\hat{\mathbf b}_j\cdot\mathbf m)^2 .$$

This is the closure condition of a Burgers circuit, written as a count of atomic planes. It contains no elastic constant. The neglected terms are smaller by a factor of the order of the strain itself, here about one per cent.

The Burgers vectors $\mathbf b$ and $-\mathbf b$ share an axis and contribute with the same sign, because each thread shortens its own sheet. There are three axes, 60° apart. If they are equally populated, $\rho_j=\rho/3$, and with $\varphi$ the angle between $\mathbf m$ and the first axis,

$$\sum_j(\hat{\mathbf b}_j\cdot\mathbf m)^2=\tfrac12\left[3+\cos2\varphi+\cos(2\varphi-120^\circ)+\cos(2\varphi-240^\circ)\right]=\tfrac32 ,$$

since the three cosines belong to directions spaced evenly around a circle and add to zero. The sum is the same for every $\mathbf m$, so the relief is isotropic in the plane and has no shear part:

$$e(z)=-\varepsilon_m+R(z),\qquad R(z)=g z,\qquad g=\tfrac12\,b\,\rho\tan\alpha .$$

The relief is linear in height because every thread loses the same length of sheet in each new layer. At the top surface it is $R_{\rm top}=gh$, and its average over the thickness is

$$R_{\rm avg}=\frac1h\int_0^h gz\,dz=\frac{gh}{2}=\tfrac14\,b\,\rho\,h\tan\alpha=\tfrac12R_{\rm top}.$$

The two factors of one half have different origins. The one in $g$ comes from the spread of Burgers vectors over three axes. If a single axis were populated, the relief would be $b\rho z\tan\alpha$ along it and zero across it, yet the average in the relieved direction would still be half the top value. The second factor comes from the linear growth with height.

The sense of the lean matters as much as its angle. If a fraction $w$ of the threads, the same for each Burgers vector, leans toward the extra half-plane and the rest leans away, the relief is multiplied by $w-(1-w)=2w-1$. It vanishes for random leaning, however dense or inclined the threads are. A direct count of sheets crossed by 300 rows among 12,000 randomly placed threads, with the values of the example below and rows at 17° to a Burgers axis, gave a top relief of 0.2404%, against 0.2396% from the formula. At one third and two thirds of the thickness it gave 0.0799% and 0.1595%, against 0.0799% and 0.1597%. With random leaning it gave 0.0009%, which is zero within the scatter of such a sample.

Counting planes shows how the mean strain changes between two levels. It is worth seeing from the stress field that the mean relief appears only above a piece of dislocation, even though a free surface lies close by. Below the piece the local stress is not zero, but its lateral mean is. Replace the leaning line by a staircase of vertical and horizontal pieces. The vertical pieces of $\mathbf b$ and $-\mathbf b$ cancel in the lateral mean, so the horizontal pieces remain. Take one such line along $y$ at depth $d$ below a free surface, in an isotropic solid with shear modulus $\mu$ and Poisson ratio $\nu$, with its extra half-plane below it. Let $Z$ be the height measured from the surface, so that the solid fills $Z<0$, and let $\zeta=Z+d$ and $r^2=x^2+\zeta^2$. In an unbounded solid the edge dislocation has the standard field

$$\sigma_{xx}=\frac{A\zeta(3x^2+\zeta^2)}{r^4},\quad \sigma_{zz}=-\frac{A\zeta(x^2-\zeta^2)}{r^4},\quad \sigma_{xz}=-\frac{Ax(x^2-\zeta^2)}{r^4},$$

with $A=\mu b/[2\pi(1-\nu)]$. Its integral over $x$ follows from $x=|\zeta|t$:

$$\int_{-\infty}^{\infty}\!\sigma_{xx}\,dx=A\,{\rm sgn}(\zeta)\int_{-\infty}^{\infty}\left[\frac{3}{1+t^2}-\frac{2}{(1+t^2)^2}\right]dt=2\pi A\,{\rm sgn}(\zeta),$$

because the two integrals are $3\pi$ and $2\cdot\pi/2$. Now add an image of opposite Burgers vector at $Z=+d$. All of the solid lies below the image, where its contribution to the integral is $-2\pi A\cdot(-1)=+2\pi A$. The sum is $4\pi A$ above the real line and zero below it.

The image cancels the shear traction on $Z=0$ but doubles the normal one, which becomes $-2Ad(x^2-d^2)/(x^2+d^2)^2$. This is removed by a further field built from the harmonic function

$$P=2Ad\,\frac{x^2-q^2}{(x^2+q^2)^2},\qquad q=d-Z,$$

namely $\sigma_{xx}=P+ZP_Z$, $\sigma_{zz}=P-ZP_Z$ and $\sigma_{xz}=-ZP_x$, where subscripts on $P$ denote derivatives. At $Z=0$ it supplies the missing normal traction and no shear. It is in equilibrium, since

$$\partial_x\sigma_{xx}+\partial_Z\sigma_{xz}=P_x+ZP_{xZ}-P_x-ZP_{xZ}=0,$$

$$\partial_x\sigma_{xz}+\partial_Z\sigma_{zz}=-Z(P_{xx}+P_{ZZ})=0 .$$

It is also compatible, because $\sigma_{xx}+\sigma_{zz}=2P$ is harmonic. It adds nothing to the lateral mean: $P$ is $-2Ad$ times the $x$-derivative of $x/(x^2+q^2)$, so its integral over $x$ vanishes at every height, and so does that of $P_Z$. The result for the solid with a free surface is

$$\int_{-\infty}^{\infty}\!\sigma_{xx}\,dx=\begin{cases}\dfrac{2\mu b}{1-\nu}&\text{above the line,}\\[2mm]0&\text{below it.}\end{cases}$$

The integral of $\sigma_{zz}$ is zero at every height, and the strain along the line is zero. Hooke's law then reads $\sigma_{xx}=2\mu e_{xx}/(1-\nu)$ for the integrated quantities, so the integrated strain is $b$ above the line and zero below. The positive sign is the tension that offsets the misfit compression. Between $z$ and $z+dz$ the staircases contain a horizontal length $\rho\tan\alpha\,dz$ per unit area. For one Burgers axis, superposition gives a mean strain $b\rho z\tan\alpha$ at height $z$, as the count of planes did. Numerical integration of the full field for ten lines at evenly spaced depths gave a ratio of average to top relief of 0.500000.

For the worked example take Al$_{0.7}$Ga$_{0.3}$N on relaxed AlN. Linear interpolation between lattice constants of 0.3112 nm for AlN and 0.3189 nm for GaN gives

$$a_f=0.7\times0.3112+0.3\times0.3189=0.3135\ {\rm nm},$$

and the misfit is 0.737%. Let $\rho=5\times10^9$ cm$^{-2}$, $\alpha=17^\circ$ with $\tan\alpha=0.3057$, and $h=1000$ nm. Each thread travels 306 nm sideways on its way to the surface. The strain gradient is

$$g=\tfrac12(0.3135\times10^{-9}\,{\rm m})(5\times10^{13}\,{\rm m^{-2}})(0.3057)=2.396\times10^{3}\ {\rm m^{-1}},$$

or 0.2396% per micrometre. The relief is thus 0.240% at the top and 0.120% on average. The strain runs from $-0.737\%$ at the interface to $-0.497\%$ at the top, with an average of $-0.617\%$. As shares of the misfit, the relief is 32.5% at the top and 16.3% on average. A layer grown coherently on this film starts with the in-plane spacing of the top, and a designer who used the average would misjudge its initial strain by 0.12%. If the threads go on leaning inside that layer, its strain changes further with height.

The strain at the top reaches zero at the thickness

$$h^*=\frac{\varepsilon_m}{g}=\frac{2\varepsilon_m}{b\rho\tan\alpha},$$

which is 3.07 µm here if the thread density stays constant. At that point the surface is fully relaxed, but the film as a whole has lost half of its misfit strain. Reactions between threads, estimated below, lower the density and delay this point: with the capture radius of 10 nm assumed there, it moves to about 4.2 µm, and the film as a whole has then lost about 55% of its misfit strain. Beyond $h^*$ the same lean would put the surface into tension, so the energy argument for it no longer holds. If the threads then turn vertical, the added material is unstrained, and for $h>h^*$

$$\frac{R_{\rm avg}}{R_{\rm top}}=\frac1h\left[\frac{h^*}{2}+(h-h^*)\right]=1-\frac{h^*}{2h}.$$

The ratio leaves one half at $h^*$ and tends to one in a very thick film.

This is a case of a general rule. Let density and angle vary with height, and write $s(z)=\tfrac12b\,\rho(z)\tan\alpha(z)$ for the relief added per unit height. Then $R(z)=\int_0^z s(z')\,dz'$. In the average, the relief added at $z'$ is felt by all the film above it, a thickness $h-z'$:

$$R_{\rm avg}=\frac1h\int_0^h s(z')(h-z')\,dz'=R_{\rm top}\left(1-\frac{z_c}{h}\right),\qquad z_c=\frac{\int_0^h z\,s\,dz}{\int_0^h s\,dz}.$$

The ratio depends on the centroid $z_c$ of the source alone. A uniform source has $z_c=h/2$ and gives one half. If the threads stay vertical up to a height $z_0$ and lean uniformly from there, then $z_c=(z_0+h)/2$, and the ratio drops to $(h-z_0)/(2h)$. Misfit dislocations at the interface act the other way: they add a constant relief $R_0>0$, and the ratio becomes $(R_0+gh/2)/(R_0+gh)$, which exceeds one half.

Leaning threads also meet one another, which lowers $\rho$ with height. Suppose that two threads react when they come within a distance $r_c$, and that they otherwise run straight from random positions. Threads with opposite Burgers vectors lean in opposite directions and approach at $2\tan\alpha$ per unit height. Per unit height, a thread sweeps an area $2r_c\cdot2\tan\alpha$ among such partners, whose density is $\rho/6$. Both threads vanish, so the loss per thread is $\tfrac23r_c\rho\tan\alpha$. Threads whose Burgers vectors are 120° apart can fuse into one whose Burgers vector is again of length $b$. Their density is $\rho/3$ and their relative speed is $2\sin60^\circ\tan\alpha=\sqrt3\tan\alpha$. One thread is lost for every two that meet, which gives $\tfrac12\cdot2r_c\sqrt3\tan\alpha\cdot\rho/3=r_c\rho\tan\alpha/\sqrt3$. The other pairs do not react. Threads with equal Burgers vectors lean in parallel and never approach. Threads whose Burgers vectors are 60° apart would fuse into one of Burgers length $\sqrt3\,b$; since the line energy grows roughly as the square of this length, it would rise in the ratio of $3b^2$ to $2b^2$. Together,

$$\frac{d\rho}{dz}=-K\rho^2,\quad K=r_c\tan\alpha\left(\frac23+\frac1{\sqrt3}\right),\quad \rho(z)=\frac{\rho_0}{1+K\rho_0z},$$

where $\rho_0$ is the density at the interface and the last form follows from $d(1/\rho)/dz=K$. If fused threads lean by the same rule, the relief with $q=K\rho_0h$ is

$$R(z)=g_0\int_0^z\frac{dz'}{1+K\rho_0z'}=g_0h\,\frac{\ln(1+qz/h)}{q},$$

where $g_0$ is the gradient at the interface. Averaging over the thickness and dividing by the value at $z=h$ gives

$$\frac{R_{\rm avg}}{R_{\rm top}}=\frac{(1+q)\ln(1+q)-q}{q\ln(1+q)}\simeq\frac12+\frac q{12}\quad(q\ll1).$$

With an assumed $r_c=10$ nm the example has $q=0.190$; counting the meetings among randomly placed straight threads gave 0.191. The density at the top falls to 84% of its starting value, and the top relief from 0.240% to 0.219%. The ratio rises only to 0.5145, so at this level reactions change the size of the relief more than its shape.

The change in wafer bow while the film grows is one way to obtain the average. The film exerts a force per unit width $F=M_f\int_0^h e\,dz=M_fhe_{\rm avg}$, where $M_f$ is its biaxial modulus. In a wafer of thickness $H\gg h$ and biaxial modulus $M_s$, let the strain be $c+\kappa u$, with $u$ the height above its mid-plane. The balance of forces and of moments requires

$$M_sHc+F=0,\qquad \frac{M_s\kappa H^3}{12}+\frac{FH}{2}=0,$$

so that

$$\kappa=-\frac{6M_fh\,e_{\rm avg}}{M_sH^2}.$$

To leading order in $h/H$ a single value of the bow therefore depends on the average strain and is blind to the gradient. A record of bow against thickness holds more: if the buried material does not relax further, $dF/dh=M_f\,e(h)$, so the slope of the record gives the strain at the growing surface. This linear balance requires a deflection too small to stretch the wafer: for the values that follow, the error is below 1% at a wafer diameter of 50 mm. At 100 mm the curvature is no longer uniform, and the linear formula overestimates the bow by about 5% and the curvature at the centre by about 7%. With 470 GPa for the film, 600 GPa for the wafer and $H=430$ µm, the formula gives 0.1568 m$^{-1}$; the full balance for the graded film gives 0.1560 m$^{-1}$. The bending changes the strain across the film by 0.000016%, and the wafer's response shifts the strain at the interface by 0.0045%. Both are small beside the relief, which justifies treating the base as rigid.

The example stands for an aluminium-rich channel layer on an AlN template on sapphire, as considered for power and radio-frequency transistors. The density and angle are rough typical values for such templates; 1 µm is thick for a channel alone. It is also far above the equilibrium critical thickness for misfit dislocations at this misfit, which a simple energy balance puts at roughly 5 to 25 nm depending on the Burgers vector. The interface without misfit dislocations assumed here is therefore metastable, and the factor of two applies to a real layer only where such dislocations are shown to be absent. On bulk AlN the thread density is lower by orders of magnitude, and this source of relief shrinks in proportion. A real template may itself be strained, in which case $a_s$ must be its actual in-plane spacing. Several assumptions change the top relief by amounts from just under ten to about thirty per cent. With the assumed capture radius of 10 nm, the reactions estimated above lower the top relief by about 8% of its value. A delayed start of the lean over the first 200 nm would lower it by 20% and the ratio to 0.40. If one thread in ten leaned the unfavourable way, the top relief would also fall by 20%, and a constant angle of 12° instead of 17° would lower it by about 30%; neither of these two changes alters the ratio of one half. Cooling by 1000 K, with a rough expansion difference of $2\times10^{-6}$ K$^{-1}$ between film and sapphire, adds a uniform strain of $-0.20\%$. It leaves the relief unchanged but is larger than the average relief of 0.12%, so it must be subtracted before relief is deduced from strain measured at room temperature. Bow measured at room temperature also contains the force of the AlN template, which must be removed as well: with a similar modulus and expansion difference, the cooling of a template 1 µm thick alone would shift the deduced film average by about another $-0.2\%$.

Finally, $R(z)$ is a lateral mean. The typical thread spacing $\rho^{-1/2}$ is about 141 nm, and at half that distance from a single thread the scale of its strain field is $b/(2\pi\times70\ {\rm nm})$, or 0.07%. In an isotropic solid with $\nu$ between 0.2 and 0.25, the strain at that distance is at most about 0.05% along one in-plane direction and about 0.025% in the in-plane mean. The fields of many randomly placed threads, taken as straight and far from the surface, add up to a root-mean-square scatter of roughly 0.07% along one direction and 0.05% in the in-plane mean. This is a fifth to a third of the mean relief at the top, so a probe that resolves distances below the thread spacing should find scatter of that order around the linear profile. The numerical output below lists the values used here.

## Calculated quantities

```
INPUTS (rough typical values)
lattice constant GaN, AlN: 0.3189, 0.3112 nm
Al fraction: 0.70
thread density: 5.0e+09 cm^-2
lean angle: 17.0 deg, tangent 0.3057
film thickness: 1000 nm
wafer thickness: 430 um
biaxial moduli film, wafer: 470, 600 GPa
capture radius: 10 nm
expansion difference: 2.0e-06 1/K, cooling 1000 K
MAIN RESULTS
film lattice constant = Burgers length: 0.3135 nm
misfit: 0.737 %
sideways travel of a thread: 306 nm
relief gradient: 0.2396 % per um
relief at top: 0.2396 %
relief averaged over thickness: 0.1198 %
strain at interface: -0.737 %
strain at top: -0.497 %
strain averaged over thickness: -0.617 %
relaxed share of misfit, top: 32.5 %
relaxed share of misfit, average: 16.3 %
thickness for zero strain at top: 3.07 um
TESTS
counted relief at 0.333 h: 0.0799 %, formula 0.0799 %
counted relief at 0.667 h: 0.1595 %, formula 0.1597 %
counted relief at 1.000 h: 0.2404 %, formula 0.2396 %
counted relief at top, random leaning: 0.0009 %
elastic step above, below segment: 1.000000, 0.000000 (units of b)
average/top relief from elastic fields: 0.500000
NEGLECTED EFFECTS
reaction parameter q: 0.190, from counted meetings 0.191
thread density left at top: 84.0 %
top relief with reactions: 0.2194 %
average/top relief with reactions: 0.5145
wafer curvature: 0.1560 1/m, thin-film formula 0.1568 1/m
strain shift at interface from wafer: 0.00447 %
strain change across film from bow: 0.000016 %
uniform strain from cooling: -0.20 %
mean thread spacing: 141 nm
rough local strain midway between threads: 0.071 %
```
